\section*{Trigger and holding conditions of a snapback ESD clamp}

\subsection*{1. Structure and premises}

Grounded-gate NMOS: gate, source and body contact at ground, drain at the pad. The channel is off. Drain, body and source form a lateral npn transistor with the drain as collector, the body as base and the source as emitter. Currents are taken positive in the direction drain to ground.

\begin{itemize}
\item[P1] The electron current $I_C$ injected by the source reaches the drain junction. It costs a base current $I_C/\beta$, with constant $\beta$.
\item[P2] The drain junction adds a thermal generation current $I_0$ from its depletion region. Both currents are multiplied by
\begin{equation}
M=\frac{1}{1-(V_{CB}/V_B)^n},\qquad 0\le V_{CB}<V_B,\quad n>0,
\label{miller}
\end{equation}
where $V_{CB}$ is the junction voltage and $V_B$ the junction breakdown voltage.
\item[P3] The internal body is connected to ground through a constant resistance $R_{sub}$.
\item[P4] The emitter has a sharp turn-on: $I_C=0$ for $V_{BE}<V_{on}$, and $V_{BE}=V_{on}$ when $I_C>0$.
\item[P5] All series resistance, ballast included, lies on the drain side and is called $R_{on}>0$.
\item[P6] The pulse is slow enough for static current balance, and the parameters do not change with temperature.
\end{itemize}

With drain current $I$, the pad voltage is
\begin{equation}
V_D=V_{CB}+V_{BE}+R_{on}I .
\label{pad}
\end{equation}

\subsection*{2. Current balance}

By P2 the drain current is
\begin{equation}
I=M(I_C+I_0).
\label{drain}
\end{equation}
Of this, $I_C$ enters the junction as electrons from the body. The remainder, $I-I_C$, leaves the junction as holes into the body. These holes feed the base and the shunt:
\begin{equation}
(M-1)I_C+MI_0=\frac{I_C}{\beta}+\frac{V_{BE}}{R_{sub}} .
\label{balance}
\end{equation}

\subsection*{3. Trigger condition}

Before turn-on $I_C=0$. Then \eqref{drain} gives $I=MI_0$, and \eqref{balance} gives $V_{BE}=R_{sub}I$. From \eqref{miller}, $(V_{CB}/V_B)^n=1-1/M=1-I_0/I$, so the off branch is
\begin{equation}
V_D=V_B\left(1-\frac{I_0}{I}\right)^{1/n}+(R_{sub}+R_{on})I .
\label{off}
\end{equation}
Both terms rise with $I$. The branch ends when $V_{BE}$ reaches $V_{on}$:
\begin{equation}
I_{t1}=\frac{V_{on}}{R_{sub}},\qquad
V_{t1}=V_B\left(1-\frac{I_0}{I_{t1}}\right)^{1/n}+V_{on}+R_{on}I_{t1}.
\label{trigger}
\end{equation}
The trigger condition is thus $MI_0R_{sub}=V_{on}$: multiplied leakage must bias the emitter on.

\subsection*{4. On branch}

Now $V_{BE}=V_{on}$. Add $I_C$ to both sides of \eqref{balance} and use \eqref{drain}:
\begin{equation}
I=\frac{1+\beta}{\beta}I_C+I_{t1}
\quad\Rightarrow\quad
I_C=\frac{\beta}{1+\beta}(I-I_{t1}).
\end{equation}
Insert this into $1/M=(I_C+I_0)/I$:
\begin{equation}
u(I)\equiv 1-\frac1M=\frac{1}{1+\beta}+\frac{I_x}{I},\qquad
I_x=\frac{\beta}{1+\beta}I_{t1}-I_0 .
\label{u}
\end{equation}
Since \eqref{miller} gives $V_{CB}=V_Bu^{1/n}$,
\begin{equation}
V_D(I)=V_B\,u(I)^{1/n}+V_{on}+R_{on}I,\qquad I\ge I_{t1}.
\label{on}
\end{equation}
At $I=I_{t1}$, $u=1-I_0/I_{t1}$, so the two branches join at $V_{t1}$.

Take $I_x>0$. Then $V_{CB}$ falls as $I$ grows. The slope is
\begin{equation}
\frac{dV_D}{dI}=R_{on}-\frac{V_BI_x}{nI^2}\,u^{1/n-1}.
\label{slope}
\end{equation}
Snapback, a pad voltage that falls just past the trigger point, requires this slope to be negative at $I_{t1}$:
\begin{equation}
R_{on}<\frac{V_BI_x}{nI_{t1}^2}\left(1-\frac{I_0}{I_{t1}}\right)^{1/n-1}.
\label{snap}
\end{equation}

\subsection*{5. Holding condition}

\textbf{High-current limit.} Divide \eqref{balance} by $I_C$ and let $I_C\to\infty$. The leakage and shunt terms vanish, leaving
\begin{equation}
\beta(M-1)=1 .
\label{sustain}
\end{equation}
Hence $1-1/M=1/(1+\beta)$ and $V_{CB}\to V_B(1+\beta)^{-1/n}$. The on branch approaches the line $V_h+R_{on}I$, with intercept
\begin{equation}
V_h=V_B(1+\beta)^{-1/n}+V_{on}.
\label{vh}
\end{equation}
Since $I_x>0$, \eqref{u} gives $u>1/(1+\beta)$ at finite current, so
\begin{equation}
V_D(I)>V_h+R_{on}I .
\label{bound}
\end{equation}

\textbf{Lowest on-state voltage.} Differentiate the logarithm of $u^{1/n}$ twice:
\begin{equation}
\frac{d^2}{dI^2}\ln u^{1/n}=\frac1n\left[\frac{1}{I^2}-\frac{1}{\bigl(I+(1+\beta)I_x\bigr)^2}\right]>0 .
\end{equation}
A positive function with a convex logarithm is itself convex, so $V_D(I)$ is convex. It starts downward by \eqref{snap} and finally rises because $R_{on}>0$. It therefore has one minimum, at the holding current $I_h$ fixed by
\begin{equation}
R_{on}I_h^2=\frac{V_BI_x}{n}\,u(I_h)^{1/n-1}.
\label{ih}
\end{equation}
An on state exists at a fixed pad voltage if and only if that voltage is at least $V_{hold}=V_D(I_h)$. By \eqref{bound}, $V_{hold}>V_h$.

\subsection*{6. Many fingers}

Further premises: $N$ equal fingers share pad and ground without wiring resistance. Each has its own $R_{sub}$ and $R_{on}$, and there is no coupling through the substrate. A finger leaves the off branch at its end point, and an arbitrarily small spread lets one finger get there first. A finger fails at current $I_{t2}>I_{t1}$.

\textbf{Case $V_D(I_{t2})>V_{t1}$.} The off branch ends at $V_{t1}$. The on branch starts at $V_{t1}$, dips and, being convex, crosses $V_{t1}$ once more. A pad voltage above $V_{t1}$ therefore allows one state per finger, on the rising part of the on branch. When any finger reaches $I_{t2}$ the pad is above $V_{t1}$, so all fingers are on and carry equal currents. The clamp fails at $NI_{t2}$.

\textbf{Case $V_D(I_{t2})<V_{t1}$.} By convexity $V_D(I)<V_{t1}$ for $I_{t1}<I\le I_{t2}$. Once the first finger has switched, the pad stays below $V_{t1}$ until that finger fails, and the others remain off. Each of them carries less than $I_{t1}$.

The condition for all fingers to trigger is thus $V_D(I_{t2})>V_{t1}$. With \eqref{trigger} and \eqref{on}, $V_{on}$ cancels:
\begin{equation}
R_{on}>R_{min}=\frac{V_B}{I_{t2}-I_{t1}}\left[\left(1-\frac{I_0}{I_{t1}}\right)^{1/n}-u(I_{t2})^{1/n}\right].
\label{rmin}
\end{equation}
By \eqref{bound}, a sufficient condition is
\begin{equation}
\boxed{\,V_h+I_{t2}R_{on}>V_{t1}\,}
\label{fingers}
\end{equation}
It amounts to replacing $u(I_{t2})$ in \eqref{rmin} by $1/(1+\beta)$. The two conditions coincide in the limit $I_{t2}/I_{t1}\to\infty$.

\subsection*{7. Numerical illustration}

Model clamp in a 0.18 $\mu$m CMOS process. All device parameters here are assumed: $V_B=$ 7.5 V, $n=$ 4, $\beta=$ 9, $V_{on}=$ 0.8 V, $I_0=$ 1 nA. Per finger, also assumed: $R_{sub}=$ 800 $\Omega$ and $I_{t2}=$ 250 mA. The clamp has an assumed $N=$ 10 fingers. Two assumed layouts are compared: $R_{on}=$ 5 $\Omega$ and, with more ballast, $R_{on}=$ 15 $\Omega$.

\textbf{Trigger.} $I_{t1}=$ 1.00 mA. Both layouts satisfy \eqref{snap}, whose right side is 1690 $\Omega$.

\textbf{Holding.} The junction voltage tends to 4.218 V, so $V_h=$ 5.018 V. For $R_{on}=$ 15 $\Omega$, \eqref{ih} gives $I_h=$ 22.1 mA and $V_{hold}=$ 5.725 V. An assumed supply of 1.8 V lies below this and cannot hold the clamp on after the pulse.

\textbf{Fingers.} Voltages from \eqref{trigger}, \eqref{on} and \eqref{vh}:

\begin{center}
\begin{tabular}{lcc}
$R_{on}$ ($\Omega$) & 5 & 15 \\ \hline
$V_{t1}$ (V) & 8.305 & 8.315 \\
$V_h+I_{t2}R_{on}$ (V) & 6.268 & 8.768 \\
$V_D(I_{t2})$ (V) & 6.305 & 8.805
\end{tabular}
\end{center}

With 5 $\Omega$, $V_D(I_{t2})<V_{t1}$: one finger fails while the rest are off, at a total current below $I_{t2}+(N-1)I_{t1}=$ 259 mA. With 15 $\Omega$, \eqref{fingers} holds: all fingers trigger, and the clamp carries $NI_{t2}=$ 2.50 A at failure. The dividing value from \eqref{rmin} is $R_{min}=$ 13.0 $\Omega$; the sufficient condition \eqref{fingers} asks for more than 13.2 $\Omega$.